# Subthreshold swing of a transistor with interface traps at 300 K

**Question**

I am stuck on an exercise about an n-channel MOS transistor on a wide-gap semiconductor. The gate oxide is 50 nm of SiO2, the interface-trap density is $10^{12}$ per square centimetre per eV, and the temperature is 300 K. I am to find the subthreshold swing, neglecting the depletion capacitance.

I know that without traps the swing is about 60 mV per decade of current. I don't see how to put the traps in. Trapped electrons are a charge, and I would expect a charge to shift the threshold voltage, not to change the slope of the curve. I also don't know what to do with the "per eV". Do I multiply by the band gap to get the number of traps? And if the traps act as a capacitance, does the formula contain $e$ or $e^2$?

**Answer**

A fixed trapped charge does just what you expect: it shifts the curve. The slope changes because the trapped charge is not fixed. As the gate voltage rises, more traps fill, and part of each gate-voltage step is spent on balancing their charge. So you need the number of traps that fill during one decade of current, not the number in the whole gap.

**What one decade asks of the surface**

The subthreshold swing $S$ is the increase in gate voltage $V_G$ that raises the drain current $I$ tenfold:

$$S=\frac{dV_G}{d\log_{10}I}=\ln(10)\,\frac{dV_G}{d\ln I}.$$

The factor $\ln(10)$ appears because $\log_{10}I=\ln I/\ln(10)$.

Take a fixed drain voltage, small compared with $kT/e$, and a constant mobility. The current is then proportional to $n$, the number of mobile electrons per unit area of channel. Here $e$ is the positive elementary charge.

Let $u$ be the height of the Fermi level above midgap at the surface, divided by $e$, so that $u$ is in volts. Below threshold the electrons are sparse and follow Boltzmann statistics. With $E_g$ the band gap,

$$n=N_s\exp\!\left(\frac{eu-E_g/2}{kT}\right).$$

The prefactor $N_s$ is the density of band states per volume times the thickness of the electron layer. If the field at the semiconductor surface is $F$ and changes little across the thin electron layer, the electron density falls with depth $x$ as $\exp(-eFx/kT)$, so the thickness is $kT/(eF)$. Below threshold $F$ is set by the depletion charge. Neglecting the depletion capacitance means treating that charge as constant, so $F$ and $N_s$ are constant too. Hence

$$\frac{d\ln I}{du}=\frac{d\ln n}{du}=\frac{e}{kT}.$$

One decade of current therefore needs

$$\Delta u=\ln(10)\,\frac{kT}{e}=2.3026\times 25.852\ \text{mV}=59.53\ \text{mV}.$$

This is your 60 mV. It is a statement about the surface potential, and traps do not alter it. What they alter is the gate voltage needed to move the surface by this amount.

**What the gate must supply**

The gate voltage divides between the semiconductor and the oxide. The semiconductor part is the surface potential, which rises one for one with $u$. The oxide part is the gate charge per area divided by the oxide capacitance per area,

$$C_{ox}=\frac{\varepsilon_{ox}}{t_{ox}},$$

because a charge $Q$ per area makes a field $Q/\varepsilon_{ox}$ across the thickness $t_{ox}$.

The gate charge must balance all the charge on the other side of the oxide. Each electron there, whether mobile or trapped, carries $-e$ and calls for $+e$ on the gate. With $N_t$ the number of filled traps per area,

$$V_G=V_0+u+\frac{e\,(N_t+n)}{C_{ox}}.$$

The constant $V_0$ holds the work-function difference, the fixed oxide charge and the constant depletion charge. It also absorbs the type of trap. An acceptor-like trap goes from neutral to $-e$ when it fills, and a donor-like trap from $+e$ to neutral. The change is $-e$ in both cases, so the type affects $V_0$ but not the slope.

Differentiate with respect to $u$, using $dn/du=en/kT$:

$$\frac{dV_G}{du}=1+\frac{e}{C_{ox}}\frac{dN_t}{du}+\frac{e^2n}{kT\,C_{ox}}.$$

The last term comes from the mobile electrons. I drop it here and check its size below.

**How many traps fill**

Let $D$ be the number of traps per area and per unit energy, and measure the trap energy $E$ from midgap at the surface. The traps move with the bands, so their energies on this scale stay put while the Fermi level moves to $eu$. If the gate is swept slowly enough for the traps to stay in equilibrium with the channel, then

$$N_t=\int_{E_1}^{E_2}D\,f\,dE,\qquad f=\frac{1}{1+\exp[(E-eu)/kT]},$$

where $E_1$ and $E_2$ are the ends of the trap band. Since $f$ depends on $E-eu$ alone, $\partial f/\partial u=-e\,\partial f/\partial E$. For a uniform $D$ this gives

$$\frac{dN_t}{du}=eD\int_{E_1}^{E_2}\left(-\frac{\partial f}{\partial E}\right)dE=eD\,[f(E_1)-f(E_2)].$$

When the Fermi level is many $kT$ away from both ends, the lowest traps are full and the highest are empty, so the bracket is $1-0=1$. The thermal smearing of the occupation has dropped out. The traps act as a capacitance per area

$$C_{it}=e\,\frac{dN_t}{du}=e^2D.$$

This settles the question of $e$ or $e^2$. In $e^2D$ the density is per joule. A density per joule is the density per eV, $D_{eV}$, divided by the numerical value of $e$, because 1 eV is that many joules. One factor $e$ then cancels:

$$C_{it}=e\,D_{eV}.$$

You can also read this directly. A Fermi level that rises by 1 V in $u$ passes 1 eV of traps, so $10^{12}$ traps per cm² per eV means $10^{12}$ newly filled traps per cm² per volt. Multiplying by the charge of each gives coulombs per volt per cm², which is F/cm².

**The swing and its value**

Putting the pieces together,

$$S=\ln(10)\,\frac{dV_G}{du}\,\frac{du}{d\ln I}=\ln(10)\,\frac{kT}{e}\left(1+\frac{C_{it}}{C_{ox}}\right).$$

With a relative permittivity of 3.9 for SiO2 and $t_{ox}=50\ \text{nm}=5\times10^{-6}$ cm,

$$C_{ox}=\frac{3.9\times8.8542\times10^{-14}\ \text{F/cm}}{5\times10^{-6}\ \text{cm}}=6.906\times10^{-8}\ \text{F/cm}^2,$$

$$C_{it}=1.6022\times10^{-19}\ \text{C}\times10^{12}\ \text{cm}^{-2}\,\text{V}^{-1}=1.602\times10^{-7}\ \text{F/cm}^2.$$

The ratio is $C_{it}/C_{ox}=2.320$, and so

$$S=59.53\times(1+2.320)\approx 198\ \text{mV/decade}.$$

**The same result by counting**

During one decade the surface Fermi level rises by 59.53 meV and passes

$$10^{12}\times0.05953=5.953\times10^{10}\ \text{traps per cm}^2.$$

The oxide voltage needed to balance their charge is

$$\frac{1.6022\times10^{-19}\times5.953\times10^{10}}{6.906\times10^{-8}}\ \text{V}=138.1\ \text{mV}.$$

Adding the 59.5 mV for the surface itself gives 197.6 mV. The surface thus receives about 30% of each gate step. A gate step of 59.5 mV, which would give a factor of ten without traps, here gives a factor $10^{0.30}\approx2$.

The counting also shows why the mobile electrons could be dropped. Take the decade in which $n$ goes from $10^6$ to $10^7$ per cm². It adds $9\times10^6$ electrons, against $6\times10^{10}$ newly filled traps, and their charge costs 0.021 mV across the oxide. This term grows in proportion to $n$, so the formula fails as threshold is approached.

As a test, the charge balance was solved numerically for this decade, with Fermi occupation summed over a trap band 3 eV wide and with the mobile electrons kept. The swing came out as 197.64 mV/decade, against 197.62 from the formula. The difference is the electron term just estimated. The numerical output lists this and the other cases used below.

**Why you should not multiply by the band gap**

The expression $eD\,[f(E_1)-f(E_2)]$ answers this. Suppose the traps extend from 1.5 eV below midgap to 0.8 eV above it, and no higher. In the decade considered, the surface Fermi level moves from 1.083 to 1.143 eV above midgap in the model semiconductor, whose half gap is 1.5 eV and whose $N_s$ is set to $10^{13}$ per cm². Even the highest trap is then at least 0.283 eV, or about $11\,kT$, below the Fermi level. Both occupations are close to 1, their difference is at most about $2\times10^{-5}$, and the trap capacitance almost vanishes. The numerical solution gives 59.55 mV/decade, which is the trap-free swing apart from the small electron term.

Those traps still matter for the threshold. There are $2.3\times10^{12}$ of them per cm², nearly all full. If they are acceptor-like, their charge shifts the curve by

$$\frac{1.6022\times10^{-19}\times2.3\times10^{12}}{6.906\times10^{-8}}\ \text{V}\approx5.3\ \text{V}$$

towards positive gate voltage. So your instinct about a shift was right for the full traps. The slope responds to the traps within a few $kT$ of the surface Fermi level.

If $D$ varies with energy, it stays inside the integral, and $C_{it}$ contains the average of $D$ weighted by $-\partial f/\partial E$. The swing then changes along the curve as the Fermi level moves through regions of different trap density.

**How the swing scales**

Insert the two capacitances into the formula:

$$S=\ln(10)\,\frac{kT}{e}\left(1+\frac{e\,D_{eV}\,t_{ox}}{\varepsilon_{ox}}\right).$$

- For $D_{eV}\to0$ or $t_{ox}\to0$ the swing falls to 59.5 mV/decade at 300 K. With $10^{11}$ traps per cm² per eV and the same 50 nm it is 73.3 mV/decade.
- Trap density and oxide thickness enter as a product. Doubling either one gives 335.7 mV/decade. Halving the oxide to 25 nm gives 128.6 mV/decade, because the same trap charge then costs half the oxide voltage.
- At fixed $D_{eV}$ the swing is proportional to $T$. At 400 K it is 263.5 mV/decade, which is 4/3 of the value at 300 K.

**What the neglected depletion capacitance would do**

In a uniformly doped body the depletion charge grows with the band bending $\psi$. For an acceptor density $N_A$ and semiconductor permittivity $\varepsilon_s$, the charge per area has magnitude $Q_d=\sqrt{2\varepsilon_s eN_A\psi}$. It must also be balanced by the gate, and $\psi$ rises one for one with $u$. The bracket therefore gains a term $C_d/C_{ox}$ with

$$C_d=\frac{dQ_d}{d\psi}=\sqrt{\frac{\varepsilon_s eN_A}{2\psi}}=\frac{\varepsilon_s}{w},\qquad w=\sqrt{\frac{2\varepsilon_s\psi}{eN_A}},$$

where $w$ is the depletion width.

For a model body with relative permittivity 10, $N_A=10^{16}$ per cm³ and a bulk Fermi level 1.3 eV below midgap, the band bending in the middle of the decade is $\psi=1.113+1.3=2.413$ V and the width is 516 nm. This gives $C_d=1.714\times10^{-8}$ F/cm² and $C_d/C_{ox}=0.248$. The swing becomes

$$S=59.53\times(1+2.320+0.248)\approx212\ \text{mV/decade}.$$

The numerical charge balance with this depletion charge agrees, with $N_s$ held fixed in both calculations. In fact the surface field now grows as $\sqrt{\psi}$, so the electron layer thins and $N_s$ falls as $\psi^{-1/2}$. Then $d\ln n/du=e/kT-1/(2\psi)$. The relative correction is $kT/(2e\psi)\approx0.5\%$, which raises the swing by about 1 mV/decade more. This figure rests on the classical thickness $kT/(eF)$, which is only about 3 nm here. At that scale quantum confinement matters: the lowest level lies more than $kT$ above the band edge for effective masses of 0.2 to 1 electron masses, $N_s$ falls faster with the field, and the shift is closer to 2 mV/decade.

So the neglect is a modest approximation for this doping, and a better one for lighter doping, since $C_d\propto\sqrt{N_A}$ at given band bending. The small thinning correction $kT/(2e\psi)$ does not shrink with the doping. It matters if you turn the formula round to find the trap density from a measured swing:

$$D_{eV}=\frac{C_{ox}}{e}\left(\frac{S}{\ln(10)\,kT/e}-1\right).$$

Applied to the doped body, this would count the depletion capacitance as traps and overestimate $D_{eV}$ by $0.248/2.320\approx11\%$ of its true value, or by about 12% once the thinning of the electron layer is included.

The speed of the sweep matters as well. If the traps cannot exchange electrons during the measurement, $N_t$ stays constant, $dN_t/du=0$, and the same device shows the trap-free slope. The 198 mV/decade belongs to a sweep slow enough for the traps near the Fermi level to follow. At intermediate speeds the measured swing need not lie between these two limits. In an upward sweep, traps that lagged behind earlier can fill during the decade being measured and make the swing larger than 198 mV/decade. In a downward sweep, slow emission makes it smaller.

## Numbers as computed

```
temperature: 300 K
oxide thickness: 50 nm
oxide relative permittivity: 3.9
vacuum permittivity: 8.8542e-14 F/cm
elementary charge: 1.6022e-19 C
trap density: 1.0e+12 per cm^2 per eV
thermal voltage kT/e: 25.852 mV
thermal swing ln(10) kT/e: 59.53 mV/decade
oxide capacitance: 6.9063e-08 F/cm^2
trap capacitance: 1.6022e-07 F/cm^2
ratio C_it/C_ox: 2.3199
swing from formula: 197.62 mV/decade
swing from charge balance: 197.64 mV/decade
electron density, start of decade: 1e+06 per cm^2
electron density, end of decade: 1e+07 per cm^2
surface level at start: 1.0833 V above midgap
surface level at end: 1.1428 V above midgap
traps filled in one decade: 5.953e+10 per cm^2
oxide voltage for these traps: 138.09 mV
oxide voltage for electrons: 0.021 mV
swing at 25 nm, 1e+12 /cm^2/eV, 300 K: formula 128.57, balance 128.58 mV/decade
swing at 100 nm, 1e+12 /cm^2/eV, 300 K: formula 335.72, balance 335.76 mV/decade
swing at 50 nm, 2e+12 /cm^2/eV, 300 K: formula 335.72, balance 335.74 mV/decade
swing at 50 nm, 1e+11 /cm^2/eV, 300 K: formula 73.34, balance 73.36 mV/decade
swing at 50 nm, 1e+12 /cm^2/eV, 400 K: formula 263.49, balance 263.52 mV/decade
model half gap: 1.5 eV
top of deep trap band: 0.8 eV above midgap
swing with deep traps only: 59.55 mV/decade
model semiconductor relative permittivity: 10
model doping: 1e+16 per cm^3
model bulk potential: 1.3 V
band bending, mid-decade: 2.413 V
depletion width: 516.4 nm
depletion capacitance: 1.714e-08 F/cm^2
ratio C_d/C_ox: 0.2482
swing with depletion, formula: 212.40 mV/decade
swing with depletion, balance: 212.42 mV/decade
```
